# Bond energies, carbonyl persistence and the polymerization of silanones

## Question

I have been given these average bond energies, in kJ/mol:

- Si–O 452 and Si=O 640
- C–O 358 and C=O 745

I am supposed to use them to explain why compounds with a C=O group persist, while silanones, the silicon compounds with an Si=O group, polymerize to chains or rings of alternating silicon and oxygen.

I am stuck at the first comparison. The Si=O bond, at 640, is stronger than the Si–O bond, at 452. Why would a molecule give up the stronger bond for the weaker one? For carbon, the double bond is also stronger than the single bond, so the same comparison seems to predict the same behaviour for both elements.

If I double the single-bond energies instead, carbon gives 716 against 745. That is a small difference. Is it really enough to explain why carbonyl compounds persist? And is the silicon result simply a consequence of a weak Si=O bond?

## Answer

Your first comparison has one double bond on one side and one single bond on the other. Polymerization does not make that exchange. Each X=O unit, where X is C or Si, ends up with two X–O single bonds, so doubling is the right idea. It has to be justified by counting bonds, and the small carbon result then needs some care.

### Counting the bonds

Take the simplest monomer, H₂X=O. Let $D$ be the energy needed to break one mole of a given bond in the gas phase, counted as positive. I assume for now that $D$ depends on the type of bond and not on its surroundings.

Suppose $n$ monomers form a ring:

$$
n\,\mathrm{H_2X{=}O}\longrightarrow(\mathrm{H_2X{-}O})_n .
$$

The ring contains $n$ atoms X and $n$ oxygen atoms in alternation. A ring of $2n$ atoms has $2n$ links, and each link is an X–O single bond. The $2n$ X–H bonds are present before and after the reaction. The net change is therefore the loss of $n$ double bonds and the gain of $2n$ single bonds.

An open chain needs something at its ends. One water molecule can supply it:

$$
n\,\mathrm{H_2X{=}O}+\mathrm{H_2O}
\longrightarrow \mathrm{H{-}(O{-}XH_2)}_n\mathrm{{-}OH}.
$$

The backbone now has $n$ atoms X and $n+1$ oxygen atoms. These $2n+1$ atoms are joined by $2n$ links. There are $2n$ X–H bonds on each side. There are also two O–H bonds on each side: in the water molecule before the reaction, and at the chain ends after it. The exchange is the same as for the ring.

Breaking bonds costs energy and forming them releases energy, so the reaction enthalpy is the energy of the bonds broken minus that of the bonds formed:

$$
\Delta H_n=nD(\mathrm{X{=}O})-2nD(\mathrm{X{-}O}).
$$

Dividing by $n$ gives the enthalpy change per monomer unit:

$$
\Delta H=D(\mathrm{X{=}O})-2D(\mathrm{X{-}O}). \tag{1}
$$

A negative value means that polymerization releases heat.

For carbon,

$$
\Delta H=745-2(358)=745-716=+29\ \mathrm{kJ/mol}.
$$

For silicon,

$$
\Delta H=640-2(452)=640-904=-264\ \mathrm{kJ/mol}.
$$

Within this model, the carbon double bond is slightly favoured over two single bonds. For silicon, the two single bonds are favoured by a large amount.

### Why a stronger double bond can still be lost

The useful question is how much the double bond adds to a single bond that is already there. Define the second-bond increment

$$
P=D(\mathrm{X{=}O})-D(\mathrm{X{-}O}).
$$

Now split the $2D(\mathrm{X{-}O})$ in equation (1) into two equal terms:

$$
\begin{aligned}
\Delta H
&=\left[D(\mathrm{X{=}O})-D(\mathrm{X{-}O})\right]-D(\mathrm{X{-}O})\\
&=P-D(\mathrm{X{-}O}).
\end{aligned}
$$

Polymerization releases heat when $P<D(\mathrm{X{-}O})$, that is, when the second bond adds less than a new single bond would. The two are in balance when $P=D(\mathrm{X{-}O})$, or equivalently when the double bond is twice as strong as the single bond. Being merely stronger than one single bond is not enough.

The increments are

$$
P_{\mathrm C}=745-358=387\ \mathrm{kJ/mol},
$$

$$
P_{\mathrm{Si}}=640-452=188\ \mathrm{kJ/mol}.
$$

For carbon, 387 is a little more than the 358 of a new C–O bond. For silicon, 188 is far less than the 452 of a new Si–O bond. That resolves your first puzzle.

It is tempting to call $P$ the π-bond energy. It is safer to call it a difference between two average energies. The length and polarity of the underlying σ bond also change between the single-bonded and double-bonded compounds, and $P$ contains those changes too. These four numbers cannot show how much of the silicon result comes from poor π overlap.

### Is a weak Si=O bond the whole reason?

No. Subtract equation (1) for silicon from the same equation for carbon, and group like bonds:

$$
\begin{aligned}
\Delta H_{\mathrm C}-\Delta H_{\mathrm{Si}}
={}&[D(\mathrm{C{=}O})-D(\mathrm{Si{=}O})]\\
&+2[D(\mathrm{Si{-}O})-D(\mathrm{C{-}O})].
\end{aligned}
$$

The second bracket has a positive sign because the single-bond energies enter equation (1) with a minus sign. Numerically,

$$
293=(745-640)+2(452-358)=105+188 .
$$

So 105 kJ/mol of the contrast comes from the weaker Si=O bond, and 188 kJ/mol comes from the stronger Si–O bonds. In this grouping the single bonds contribute more, but only because there are two of them: per bond, the difference is 94 kJ/mol, which is less than 105.

The weights depend on the grouping. With $\Delta H=P-D(\mathrm{X{-}O})$, the same contrast is $(387-188)+(452-358)=199+94=293$ kJ/mol, and the smaller second-bond increment of silicon has the larger share. The data therefore do not single out one main cause. They do show that the strength of the Si–O single bond cannot be left out.

A hypothetical substitution makes the same point. Keep the Si–O energy at 452, but give silicon a double bond as strong as C=O. The result is $745-904=-159$ kJ/mol, which still favours polymerization. A weak Si=O bond increases the driving force, but with these data it is not needed to make the reaction exothermic.

### How far can the signs be trusted?

Average bond energies are not properties of one particular molecule. Suppose each value may be wrong by up to a fraction $f$ of itself, in either direction. How large must $f$ be before the sign of $\Delta H$ can change?

For carbon, the least favourable case has the double bond too high and the single bond too low in the table. Correcting both gives zero enthalpy change when

$$
(1-f)D(\mathrm{C{=}O})=2(1+f)D(\mathrm{C{-}O}).
$$

Expand both sides and collect the terms in $f$:

$$
D(\mathrm{C{=}O})-2D(\mathrm{C{-}O})
=f\left[D(\mathrm{C{=}O})+2D(\mathrm{C{-}O})\right].
$$

Hence

$$
f_{\mathrm C}=\frac{745-716}{745+716}=\frac{29}{1461}\approx2.0\%.
$$

For silicon, $\Delta H$ starts negative, so the errors must act the other way: the double bond is raised and the single bonds are lowered. The condition $(1+f)D(\mathrm{Si{=}O})=2(1-f)D(\mathrm{Si{-}O})$ gives, by the same steps,

$$
f_{\mathrm{Si}}=\frac{904-640}{904+640}=\frac{264}{1544}\approx17.1\%.
$$

You were right to be suspicious of the 29 kJ/mol. An error of 2% in each carbon value can remove it. The silicon sign is much more secure.

### An independent look at the first step

The chain reaction with $n=1$ is

$$
\mathrm{H_2X{=}O+H_2O\longrightarrow H_2X(OH)_2}.
$$

It replaces one X=O bond by two X–O bonds, and the numbers of X–H and O–H bonds stay the same. Equation (1) therefore predicts the same enthalpy change as for polymerization. The molecules are small enough for an electronic-structure calculation that does not use the four supplied energies, and there is no ring strain.

I used the Hartree–Fock (HF) method, which treats each electron in the average field of the others, and second-order Møller–Plesset theory (MP2), which adds an approximate correction for electron correlation. The energies use the def2-TZVP basis, at geometries optimized with HF/6-31G* under fixed molecular symmetry. The reaction energies are:

- carbon: −49 kJ/mol with HF and −62 kJ/mol with MP2
- silicon: −326 kJ/mol with HF and −300 kJ/mol with MP2

The silicon result supports the bond-energy estimate of −264 kJ/mol in sign and general size. The carbon result has the opposite sign to the estimate of +29 kJ/mol. The MP2 values lie below the bond-energy values by 91 kJ/mol for carbon and 36 kJ/mol for silicon.

These are not quite the same quantities. The MP2 numbers are electronic energies and omit zero-point vibration and thermal terms. They also omit higher correlation effects. Other shapes of the diols were not tried. The values also move with the basis. At essentially the same geometries, MP2 gives about −64 kJ/mol for carbon and −288 kJ/mol for silicon in the smaller 6-31G* basis, and about −59 and −294 kJ/mol in the larger def2-TZVPPD basis. The larger basis shifts the results by about 3 and 6 kJ/mol, so the last digits should not be taken as converged. The calculated energies are a check on size, not a substitute for experiment. Still, the carbon discrepancy is a clear warning against reading +29 as a property of formaldehyde.

One reason is that two C–O bonds on the same carbon atom stabilize each other. The reaction CH₂(OH)₂ + CH₄ → 2 CH₃OH keeps the number of each type of bond, so average bond energies give zero for it, yet MP2 in the def2-TZVP basis gives about +69 kJ/mol. An average C=O energy may also describe formaldehyde poorly; I have not tested that part. Equation (1) leaves out both effects.

The contrast between the elements survives. It is 238 kJ/mol with MP2, compared with 293 kJ/mol from the supplied data.

### What entropy adds

Enthalpy alone does not decide an equilibrium. When a free monomer joins a long chain, it loses its independent motion through space. The translational entropy of the monomer gas gives the scale of this loss.

For $N$ identical molecules of mass $m$ in a volume $V$, treated as an ideal gas, the translational partition function of one molecule is $q=V/\lambda^3$, with $\lambda=h/\sqrt{2\pi mk_{\mathrm B}T}$. With the factor $1/N!$ for identical molecules and Stirling's approximation, the molar free energy is

$$
F=-RT\left[\ln\frac{V}{N\lambda^3}+1\right].
$$

The entropy is $S=-(\partial F/\partial T)_V$. Differentiating the prefactor $T$ returns the bracket. Since $\lambda^{-3}$ is proportional to $T^{3/2}$, differentiating the logarithm adds $\tfrac32R$. With $V/N=k_{\mathrm B}T/p$,

$$
S=R\left[\ln\frac{k_{\mathrm B}T}{p\lambda^3}+\frac52\right].
$$

At 298.15 K and 1 bar this gives 151.3 J/(mol K) for H₂CO and 156.6 J/(mol K) for H₂SiO. The heavier molecule has the larger value because its $\lambda$ is smaller. Multiplying by $T$ gives 45 and 47 kJ/mol.

The entropy change is negative, so $-T\Delta S$ is positive and opposes polymerization. Adding it to the bond-energy results gives

$$
\text{carbon: } +29+45=+74\ \mathrm{kJ/mol},
$$

$$
\text{silicon: } -264+47=-217\ \mathrm{kJ/mol}.
$$

These are scales, not complete free energies. The monomer also loses free rotation, for which $TS$ is about 20 kJ/mol for H₂CO and 22 kJ/mol for H₂SiO, while the chain gains new vibrations, and these two effects have opposite signs. In a liquid or solid the values would differ again.

The entropy term helps to explain why carbon is a close case. The MP2 value of −62 kJ/mol is an electronic energy for adding water, not an enthalpy of chain growth. Chain growth makes C–O–C links, and for 2 CH₃OH → CH₃OCH₃ + H₂O, where average bond energies give zero, MP2 gives about −21 kJ/mol. The calculation therefore shows only that the carbon reaction can release several tens of kJ/mol, and an opposing term of about 45 kJ/mol is of the same order. Conditions and substituents can then decide the outcome. For silicon, a term of this size leaves most of the driving force in place.

### Rings, and the meaning of "persistence"

A small ring may be strained. If its total strain energy is $E_{\mathrm s}$, each of its $n$ units carries a share $E_{\mathrm s}/n$, and

$$
\Delta H_{\mathrm{ring}}=D(\mathrm{X{=}O})-2D(\mathrm{X{-}O})+\frac{E_{\mathrm s}}{n}.
$$

With the supplied silicon data, a ring of two units still forms with release of heat as long as its strain is below $2\times264=528$ kJ/mol. For carbon, any strain adds to an enthalpy that is already slightly positive in this model. For a large unstrained ring, the result returns to equation (1).

None of this gives a rate. A silanone can survive if its molecules are kept apart or if bulky groups block their approach, despite the large driving force. Conversely, a favourable reaction of a carbonyl compound may be slow. The supplied energies contain no activation barriers.

### Comparison with real compounds

Silicones do have the Si–O–Si backbone that the calculation favours. They are usually made by hydrolysis and condensation of other silicon compounds, not by collecting free silanones and letting them polymerize, so their existence fits the energetic argument but does not test this particular route. On the carbon side, many ketones persist as monomers, whereas formaldehyde can form a polymer with a C–O–C backbone. Equation (1) assumes that bond energies can be transferred unchanged from one molecule to another, which is only approximately true. In the two reactions calculated above, the departures were 91 and 36 kJ/mol, including the difference between electronic energy and enthalpy. The first exceeds the carbon margin of 29 kJ/mol; the second is small beside the silicon margin of 264 kJ/mol.

For your exercise, I would write: "Polymerization replaces one X=O bond by two X–O bonds. The supplied energies give +29 kJ/mol for carbon and −264 kJ/mol for silicon. Silanones therefore have a strong thermodynamic drive to polymerize, because two Si–O single bonds are together much stronger than one Si=O bond. Carbonyls have no comparable drive, but their balance is close enough to depend on the compound and the conditions." The numerical output below gives the main values used here.

## Table of computed values

```
Bond-energy estimate, per X=O unit
C-O supplied energy: 358 kJ/mol
C=O supplied energy: 745 kJ/mol
C: two single bonds: 716 kJ/mol
C: second-bond increment: 387 kJ/mol
C: polymerization dH: +29 kJ/mol
C: error that can flip sign: 2.0 %
Si-O supplied energy: 452 kJ/mol
Si=O supplied energy: 640 kJ/mol
Si: two single bonds: 904 kJ/mol
Si: second-bond increment: 188 kJ/mol
Si: polymerization dH: -264 kJ/mol
Si: error that can flip sign: 17.1 %
Contrast dH(C)-dH(Si): 293 kJ/mol
  part from weaker Si=O: 105 kJ/mol
  part from stronger Si-O: 188 kJ/mol
Entropy scale at 298.15 K, 1 bar
H2CO translational S: 151.3 J/(mol K)
H2CO translational T*S: 45.1 kJ/mol
C: dH + T*S (scale only): +74 kJ/mol
H2SiO translational S: 156.6 J/(mol K)
H2SiO translational T*S: 46.7 kJ/mol
Si: dH + T*S (scale only): -217 kJ/mol
Electronic check: H2X=O + H2O -> H2X(OH)2
C=O length, HF/6-31G*: 1.184 angstrom
C-O length, HF/6-31G*: 1.385 angstrom
C: HF/def2-TZVP dE: -49 kJ/mol
C: MP2/def2-TZVP dE: -62 kJ/mol
C: MP2 dE minus bond-energy dH: -91 kJ/mol
Si=O length, HF/6-31G*: 1.499 angstrom
Si-O length, HF/6-31G*: 1.643 angstrom
Si: HF/def2-TZVP dE: -326 kJ/mol
Si: MP2/def2-TZVP dE: -300 kJ/mol
Si: MP2 dE minus bond-energy dH: -36 kJ/mol
MP2 contrast dE(C)-dE(Si): 238 kJ/mol
```
